# Why does charging of a buried insulator notch the conducting sidewall?: a numerical check

```python
"""Notching above a buried insulator in a plasma-etched trench.

Result under test: an insulating trench floor charged to V volts above the
conducting side walls sends a share V/(2E) of ions of energy E (eV) to the
walls when V << E, with wall flux (V/(pi E)) ln coth(pi y/(2 w)) at height y.
For strong charging, V follows from equal ion and electron currents to the
floor, found from full trajectories.

Symbols: w trench width (unit of length in the tracer), x across (0..1),
y height above floor, depth = aspect ratio. Energies in eV, mass = 1, so
kinetic energy = speed^2/2. Paths do not depend on mass in a static field.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaincinv, ndtri
from scipy.stats import qmc

PI = np.pi
FLOOR, WALL, RETURNED = 1, 2, 3


def potential(x, y, volt):
    return 2*volt/PI*np.arctan2(np.sin(PI*x), np.sinh(PI*y))


def uniform_floor(volt):
    """Force on a positive unit charge, floor at one potential."""
    def force(x, y):
        decay = np.exp(-PI*y)
        sh, ch = (1/decay - decay)/2, (1/decay + decay)/2
        s = np.sin(PI*x)
        den = s*s + sh*sh + 1e-30
        return -2*volt*np.cos(PI*x)*sh/den, 2*volt*s*ch/den
    return force


def harmonic_floor(volt, coeffs):
    """Force for floor potential volt * sum c_n sin(n pi x)."""
    def force(x, y):
        fx, fy = np.zeros_like(x), np.zeros_like(x)
        for n, c in enumerate(coeffs, 1):
            amp = volt*c*n*PI*np.exp(-n*PI*y)
            fx -= amp*np.cos(n*PI*x)
            fy += amp*np.sin(n*PI*x)
        return fx, fy
    return force


def trace(start, charge, force, depth, eta=0.06):
    """Follow particles; return fate and x, y, vx, vy at the impact."""
    state = np.array(start, dtype=float)
    count = state.shape[1]
    ids = np.arange(count)
    fate, final = np.zeros(count, int), np.zeros((4, count))

    def rate(s):
        fx, fy = force(s[0], s[1])
        return np.array([s[2], s[3], charge*fx, charge*fy])

    for _ in range(20000):
        if ids.size == 0:
            break
        x, y, vx, vy = state
        k1 = rate(state)
        # step length follows the distance to the nearest corner
        dist = np.clip(np.hypot(np.minimum(x, 1 - x), y), 1e-3, 2.0)
        dt = eta*dist/np.sqrt(vx**2 + vy**2 + np.hypot(k1[2], k1[3])*dist)
        k2 = rate(state + dt/2*k1)
        k3 = rate(state + dt/2*k2)
        k4 = rate(state + dt*k3)
        new = state + dt/6*(k1 + 2*k2 + 2*k3 + k4)
        t_floor, t_wall = np.full(x.size, 9.0), np.full(x.size, 9.0)
        m = new[1] < 0
        t_floor[m] = y[m]/(y[m] - new[1][m])
        m = new[0] < 0
        t_wall[m] = x[m]/(x[m] - new[0][m])
        m = new[0] > 1
        t_wall[m] = (1 - x[m])/(new[0][m] - x[m])
        code = np.where(new[1] > depth, RETURNED, 0)
        code = np.where(t_wall < 9, WALL, code)
        code = np.where((t_floor < 9) & (t_floor <= t_wall), FLOOR, code)
        done = code > 0
        part = np.minimum(np.minimum(t_floor, t_wall), 1.0)
        fate[ids[done]] = code[done]
        final[:, ids[done]] = (state + part*(new - state))[:, done]
        state, ids = new[:, ~done], ids[~done]
    assert ids.size == 0, "some particles never finished"
    return fate, final


# ---------------- tests of the potential and its field ----------------
px, py = np.array([0.13, 0.4, 0.77]), np.array([0.2, 0.07, 0.5])
hs = 1e-3
laplacian = (potential(px+hs, py, 1) + potential(px-hs, py, 1)
             + potential(px, py+hs, 1) + potential(px, py-hs, 1)
             - 4*potential(px, py, 1))/hs**2
assert np.max(np.abs(laplacian)) < 1e-2
assert np.allclose(potential(px, 1e-9, 1), 1, atol=1e-6)
assert np.allclose(potential(1e-9, py, 1), 0, atol=1e-6)
fx, fy = uniform_floor(1.0)(px, py)
assert np.allclose(fx, -(potential(px+hs, py, 1)
                         - potential(px-hs, py, 1))/(2*hs), atol=1e-3)
assert np.allclose(fy, -(potential(px, py+hs, 1)
                         - potential(px, py-hs, 1))/(2*hs), atol=1e-3)


# ---------------- tests of the weak-deflection laws ----------------
def cold_ions(x0, energy, depth=5.0):
    one = np.ones_like(x0)
    return [x0, depth*one, 0*one, -np.sqrt(2*energy)*one]


def cold_wall_share(ratio, points=1500):
    """Share of vertical ions missing the floor, V/E = ratio."""
    span = min(0.5, ratio)
    x0 = (np.arange(points) + 0.5)/points*span
    fate, final = trace(cold_ions(x0, 1.0), 1, uniform_floor(ratio), 5.0)
    return 2*span*np.mean(fate != FLOOR), x0, fate, final


ratios = [0.02, 0.1, 0.3, 0.6, 0.9]
cold = {r: cold_wall_share(r) for r in ratios}
assert abs(cold[0.02][0]/(0.02/2) - 1) < 0.03   # next order is neglected

_, x0, fate, final = cold[0.02]
on_wall = fate == WALL
height_checks = []
for height in (0.1, 0.4):
    traced = np.interp(height, final[1][on_wall][::-1], x0[on_wall][::-1])
    law = quad(lambda y: -0.02/PI*np.log(np.tanh(PI*y/2)), height, 8)[0]
    height_checks.append((height, traced, law))
    assert abs(traced/law - 1) < 0.03

# an uneven floor: spreading of paths set by the local floor potential
x0 = np.linspace(0.1, 0.9, 81)
fate, final = trace(cold_ions(x0, 1.0), 1,
                    harmonic_floor(0.01, [1.0, 0.5]), 5.0, eta=0.02)
assert np.all(fate == FLOOR)
shift = final[0] - x0
profile = 0.01*(np.sin(PI*x0) + 0.5*np.sin(2*PI*x0))
area = np.concatenate([[0], np.cumsum((profile[1:] + profile[:-1])/2
                                      * np.diff(x0))])
spread_error = np.max(np.abs(shift - shift[0] - area/2))/np.max(area/2)
assert spread_error < 0.02

# impact energies: full energy on the wall, reduced energy on the floor
_, _, fate, final = cold[0.6]
kinetic = (final[2]**2 + final[3]**2)/2
clear = np.hypot(np.minimum(final[0], 1 - final[0]), final[1]) > 0.05
assert np.all(np.abs(kinetic[clear & (fate == WALL)] - 1.0) < 0.02)
assert np.all(np.abs(kinetic[clear & (fate == FLOOR)] - 0.4) < 0.02)
# slower than the barrier: none reach the floor (a stray corner ray allowed)
x0 = (np.arange(1000) + 0.5)/2000
fate, _ = trace(cold_ions(x0, 0.9), 1, uniform_floor(1.0), 5.0)
assert np.mean(fate == FLOOR) <= 0.002

# ---------------- worked example: silicon on insulator ----------------
width_um, depth_um, oxide_um = 2.0, 10.0, 1.0
aspect = depth_um/width_um
T_e, T_ion = 4.0, 0.1                 # eV
E_mean, E_swing = 40.0, 25.0          # eV, sinusoidal sheath voltage, slow bias:
                                      # ions cross in a small part of a period
E_max = E_mean + E_swing


def electrons(n, depth, seed):
    u = qmc.Sobol(3, seed=seed).random(n).T
    speed = np.sqrt(2*T_e*gammaincinv(1.5, u[1]))   # flux-weighted, in plane
    sine = 2*u[2] - 1                               # cosine-law directions
    return [u[0], np.full(n, depth), speed*sine, -speed*np.sqrt(1 - sine**2)]


def ions(n, depth, seed):
    u = qmc.Sobol(3, seed=seed).random(n).T
    energy = E_mean + E_swing*np.sin(2*PI*u[1])
    return [u[0], np.full(n, depth), np.sqrt(T_ion)*ndtri(u[2]),
            -np.sqrt(2*energy)]


def shading(a):
    return np.sqrt(1 + a*a) - a


for a in (2.0, aspect):
    fate, _ = trace(electrons(8192, a, 3), -1, uniform_floor(0.0), a)
    assert abs(np.mean(fate == FLOOR) - shading(a)) < 0.01
shade_traced = np.mean(fate == FLOOR)


def balance(depth, make_force, top, n=2048, barrier=0.0):
    """Floor potential at which ion and electron floor currents agree."""
    e_start, i_start = electrons(n, depth, 1), ions(n, depth, 1)
    admitted = e_start[3]**2/2 > barrier

    def mismatch(volt):
        force = make_force(volt)
        ion_fate, _ = trace(i_start, 1, force, depth)
        el_fate, _ = trace(e_start, -1, force, depth)
        return (np.mean(ion_fate == FLOOR)
                - np.mean((el_fate == FLOOR) & admitted))
    return brentq(mismatch, 2.0, top, xtol=0.2)


def dome(volt):
    return harmonic_floor(volt, [1.0])


V_floor = balance(aspect, uniform_floor, E_max, n=4096)
V_shallow = balance(2.0, uniform_floor, E_max)
V_mask = balance(aspect, uniform_floor, E_max, barrier=T_e)
V_dome = balance(aspect, dome, 3*E_max)
assert V_floor > V_shallow            # more shading, more charging

N = 8192
i_start = ions(N, aspect, 2)
i_fate, i_end = trace(i_start, 1, uniform_floor(V_floor), aspect)
e_fate, _ = trace(electrons(N, aspect, 2), -1, uniform_floor(V_floor), aspect)
off_fate, off_end = trace(i_start, 1, uniform_floor(0.0), aspect)
d_fate, d_end = trace(i_start, 1, dome(V_dome), aspect)
ion_floor, el_floor = np.mean(i_fate == FLOOR), np.mean(e_fate == FLOOR)
assert abs(ion_floor - el_floor) < 0.02    # fresh sample, sampling noise


def wall_share(fate, end, low, high):
    return np.mean((fate == WALL) & (end[1] >= low) & (end[1] < high))


foot_on = wall_share(i_fate, i_end, 0, 1)
foot_off = wall_share(off_fate, off_end, 0, 1)
foot_dome = wall_share(d_fate, d_end, 0, 1)
assert foot_on > 3*foot_off           # floor charge causes the foot flux
bands = [(0, .125), (.125, .25), (.25, .5), (.5, 1), (1, 2), (2, 5)]
flux_on = [wall_share(i_fate, i_end, *b)/(2*(b[1]-b[0])) for b in bands]
flux_off = [wall_share(off_fate, off_end, *b)/(2*(b[1]-b[0])) for b in bands]
assert flux_on[0] > flux_on[4]
foot = (i_fate == WALL) & (i_end[1] < 1)
foot_energy = np.mean((i_end[2]**2 + i_end[3]**2)[foot]/2)
floor_hits = i_fate == FLOOR
floor_energy = np.mean((i_end[2]**2 + i_end[3]**2)[floor_hits]/2)
angle = np.degrees(np.arctan2(np.abs(i_end[2]), np.abs(i_end[3])))[foot]
median_height = np.median(i_end[1][i_fate == WALL])*width_um

# ---------------- sizes of neglected effects (SI inside) ----------------
current = 10.0                        # A/m2, equal to 1 mA/cm2
w, t_ox = width_um*1e-6, oxide_um*1e-6
cap = 3.9*const.epsilon_0/t_ox
rf = 13.56e6
pressure = 20e-3*const.torr
cross_section = 5e-19                 # m2, rough
free_path = const.k*300/(pressure*cross_section)
ion_mass = 127*const.atomic_mass      # SF5+
ion_speed = np.sqrt(2*E_mean*const.e/ion_mass)
space_volt = current/ion_speed*w**2/(8*const.epsilon_0)

print("COLD IONS, WEAK TO STRONG CHARGING")
for r in ratios:
    print(f"V/E={r:.2f}: share off floor {cold[r][0]:.4f}, law {r/2:.4f}")
for hgt, tr, law in height_checks:
    print(f"V/E=0.02, start offset landing at y={hgt} w: "
          f"{tr:.6f} w, law {law:.6f} w")
print(f"uneven floor, largest relative error of spreading: {spread_error:.4f}")
print("EXAMPLE INPUTS")
print(f"width {width_um} um, depth {depth_um} um, oxide {oxide_um} um")
print(f"electron temperature {T_e} eV, transverse ion {T_ion} eV")
print(f"ion energy {E_mean-E_swing:.0f} to {E_max:.0f} eV, mean {E_mean} eV")
print("EXAMPLE RESULTS")
print(f"electron share reaching floor, no field: formula {shading(aspect):.4f}, "
      f"traced {shade_traced:.4f}")
print(f"balanced floor potential: {V_floor:.1f} V")
print(f"floor share: ions {ion_floor:.3f}, electrons {el_floor:.3f}")
print(f"wall share: ions {np.mean(i_fate == WALL):.3f}, "
      f"electrons {np.mean(e_fate == WALL):.3f}")
print(f"returned share: ions {np.mean(i_fate == RETURNED):.3f}, "
      f"electrons {np.mean(e_fate == RETURNED):.3f}")
print(f"ions on lowest {width_um} um of walls: charged {foot_on:.3f}, "
      f"uncharged {foot_off:.3f}")
print("wall ion flux / incident flux, by height:")
for b, on, off in zip(bands, flux_on, flux_off):
    print(f"  {b[0]*width_um:.2f}-{b[1]*width_um:.2f} um: "
          f"charged {on:.3f}, uncharged {off:.3f}")
print(f"median height of wall impacts: {median_height:.2f} um")
print(f"mean impact energy: wall foot {foot_energy:.1f} eV, "
      f"floor {floor_energy:.1f} eV")
print(f"median foot impact angle from wall surface: {np.median(angle):.1f} deg")
print(f"floor potential at aspect ratio 2: {V_shallow:.1f} V")
print("NEGLECTED EFFECTS")
print(f"domed floor: peak {V_dome:.1f} V, mean {2*V_dome/PI:.1f} V, "
      f"foot share {foot_dome:.3f}")
print(f"mask barrier of {T_e} V for electrons: floor {V_mask:.1f} V")
print(f"mean vertical oxide field: {V_floor/t_ox/1e8:.2f} MV/cm")
print(f"lower bound on charging time at 1 mA/cm2: {cap*V_floor/current*1e3:.3f} ms")
print(f"rf ripple at 13.56 MHz: {current/rf/cap:.4f} V")
print(f"ion free path at 20 mTorr, 300 K: {free_path*1e3:.1f} mm")
print(f"ion space-charge potential: {space_volt*1e3:.3f} mV")
print(f"charges on floor square of side w: {cap*V_floor*w*w/const.e:.0f}")
print(f"leakage removes most charging at {V_floor/(current*w*w):.1e} ohm per square, still matters at ten times that")
print("all tests passed")
```

Running it gives:

```
COLD IONS, WEAK TO STRONG CHARGING
V/E=0.02: share off floor 0.0100, law 0.0100
V/E=0.10: share off floor 0.0501, law 0.0500
V/E=0.30: share off floor 0.1528, law 0.1500
V/E=0.60: share off floor 0.3340, law 0.3000
V/E=0.90: share off floor 0.6560, law 0.4500
V/E=0.02, start offset landing at y=0.1 w: 0.003184 w, law 0.003183 w
V/E=0.02, start offset landing at y=0.4 w: 0.001164 w, law 0.001164 w
uneven floor, largest relative error of spreading: 0.0030
EXAMPLE INPUTS
width 2.0 um, depth 10.0 um, oxide 1.0 um
electron temperature 4.0 eV, transverse ion 0.1 eV
ion energy 15 to 65 eV, mean 40.0 eV
EXAMPLE RESULTS
electron share reaching floor, no field: formula 0.0990, traced 0.0989
balanced floor potential: 50.9 V
floor share: ions 0.141, electrons 0.142
wall share: ions 0.853, electrons 0.858
returned share: ions 0.006, electrons 0.000
ions on lowest 2.0 um of walls: charged 0.682, uncharged 0.031
wall ion flux / incident flux, by height:
  0.00-0.25 um: charged 0.665, uncharged 0.018
  0.25-0.50 um: charged 0.559, uncharged 0.015
  0.50-1.00 um: charged 0.495, uncharged 0.015
  1.00-2.00 um: charged 0.128, uncharged 0.015
  2.00-4.00 um: charged 0.033, uncharged 0.015
  4.00-10.00 um: charged 0.018, uncharged 0.015
median height of wall impacts: 0.71 um
mean impact energy: wall foot 37.2 eV, floor 10.4 eV
median foot impact angle from wall surface: 46.9 deg
floor potential at aspect ratio 2: 28.4 V
NEGLECTED EFFECTS
domed floor: peak 69.0 V, mean 43.9 V, foot share 0.680
mask barrier of 4.0 V for electrons: floor 57.1 V
mean vertical oxide field: 0.51 MV/cm
lower bound on charging time at 1 mA/cm2: 0.176 ms
rf ripple at 13.56 MHz: 0.0214 V
ion free path at 20 mTorr, 300 K: 3.1 mm
ion space-charge potential: 0.072 mV
charges on floor square of side w: 43874
leakage removes most charging at 1.3e+12 ohm per square, still matters at ten times that
all tests passed
```
